Parasitic bipolar turn-on by lateral body current

In an n-channel vertical Si MOSFET, the n⁺ source, p body and n drift region form an npn transistor. During body-diode reverse recovery, holes enter the body from the drift region and flow sideways under the source to the body contact. Their ohmic drop forward-biases the source–body junction. This page finds the drain-voltage slope at which that bias reaches turn-on, first by a wrong route and then by the mended one.

Setup and conventions

The cell is a long stripe, uniform along its width. The coordinate x runs under the source from the body-contact edge, x = 0, to the channel edge, x = L. The source is an equipotential tied to the body at x = 0. The body potential φ(x) is measured from that point, so φ(x) is also the forward bias of the source–body junction.

J is the hole current density entering the body from below, uniform in x. Rsh is the sheet resistance of the hole path. Turn-on is defined by φ(L) = Von, and source injection is left out up to that point.

J has two parts: a recovery density Jr, carried by stored holes crossing the junction, and the displacement density C dV/dt. Here V is the reverse voltage between drain and body contact, and C is the body–drain capacitance per unit area. The depletion charge is taken to be that of the dopants alone.

The model cell has these values:

- Assumed geometry: source length L = 8 µm, body depth d = 1.5 µm and source depth s = 0.5 µm, both depths measured from the surface.
- Assumed uniform doping: body NB = 5 × 10¹⁶ cm⁻³, drift region ND = 5 × 10¹⁵ cm⁻³.
- Assumed hole mobility μ = 350 cm²/(V s) and turn-on bias Von = 0.6 V.
- Assumed built-in voltages: 0.9 V at the source junction, 0.8 V at the drain junction.
- Assumed recovery density Jr = 200 A/cm².
- Given operating point: V = 50 V, with an applied slope of 50 V/ns.
- Relative permittivity of Si: εr = 11.7 (compiled value, Ioffe Institute, 300 K).

With ε = εr ε₀ and abrupt junctions, the depletion width at the drain junction is

W = √[2ε(V + VbD)(NB + ND)/(q NB ND)] = 3.80 µm,

where VbD is the built-in voltage of that junction. The capacitance is C = ε/W = 2.72 nF/cm².

WRONG ATTEMPT – do not use its result

Step 1. The body has depth d and doping NB, so its sheet resistance is

R0 = 1/(q μ NB d) = 2380 Ω per square.

Step 2. Uniform feeding gives a drop J R0 L²/2. Setting it equal to Von gives

J0 = 2Von/(R0 L²) = 789 A/cm².

Step 3. Subtract the recovery density and divide by C:

(dV/dt)crit = (J0 − Jr)/C = 216 V/ns. [WRONG]

The attempt concludes that the cell withstands the applied 50 V/ns. [WRONG]

The symptom

Make the source deeper while the body depth stays fixed. The neutral p layer beneath the source gets thinner and finally vanishes. No hole path to the contact is then left, so the threshold density must fall to zero. But J0 contains no source depth at all, and it stays where it was.

The faulty line

Step 1 is at fault. R0 is the sheet resistance of an unpinched body, with no source above it and no depletion layers taken off. Under the source, the holes have only the layer between two depletion edges. Steps 2 and 3 are sound once they receive the right sheet resistance.

Mended derivation

1. Find the neutral thickness. The source is taken to be doped so heavily that its depletion layer lies wholly in the body. At zero bias, with built-in voltage VbS, that layer has width

ws = √[2ε VbS/(q NB)] = 0.153 µm.

At the drain junction, charge balance puts the fraction ND/(NB + ND) of W in the body:

wd = W ND/(NB + ND) = 0.346 µm.

The layer left for the holes is

t = d − s − ws − wd = 0.502 µm.

2. Find the pinched sheet resistance:

Rsh = 1/(q μ NB t) = 7110 Ω per square.

The model keeps t constant along x. A positive φ narrows both depletion layers, because it forward-biases the source junction and lowers the reverse bias at the drain junction. The constant Rsh is therefore an upper bound on the local value, and the threshold density found from it is a lower bound.

3. Add up the lateral current. Let K(x) be the hole current per unit stripe width flowing towards the contact. Everything that enters between x and L must pass x. If a line current I′ per unit width is also fed in at the channel edge, then

K(x) = J(L − x) + I′.

4. Integrate the drop. Holes flow towards x = 0, so φ rises with x: dφ/dx = Rsh K(x). Hence

φ(L) = Rsh (J L²/2 + I′L).

The factor 1/2 belongs to the distributed current, which crosses half the length on average. Current fed at the far end crosses all of it.

5. Apply the turn-on condition. For uniform feeding, I′ = 0 and

Jon = 2Von/(Rsh L²) = 264 A/cm².

For feeding at the far end alone, J = 0 and

I′on = Von/(Rsh L) = 10.6 mA per mm of stripe width.

The uniform case reaches turn-on at a total of Jon L = 2Von/(Rsh L) per unit width, twice I′on.

6. Convert to a voltage slope. Setting Jr + C dV/dt = Jon gives, for Jr < Jon,

(dV/dt)crit = (Jon − Jr)/C = 23.4 V/ns.

Without recovery current this becomes 2Von/(Rsh L² C) = 96.8 V/ns. Both slopes belong to the instant at which the reverse voltage passes 50 V, since W, C and t depend on V.

The mended result also passes the test that exposed the attempt: Jon is proportional to t, so it goes to zero as the neutral layer closes.

Size of the error

The sheet resistance was too low by the factor d/t = 2.99, and the threshold density too high by the same factor. This factor splits into two:

- Ignoring the source depth contributes d/(d − s) = 1.50.
- Ignoring the depletion layers contributes (d − s)/t = 1.99.

Subtracting the source depth alone would therefore leave the second factor in place.

The error in the critical slope is larger still. Recovery current uses up the same amount of both thresholds, which leaves the ratio

(J0 − Jr)/(Jon − Jr) = 9.22.

For 0 < Jr < Jon this ratio exceeds J0/Jon, because the difference between them is (J0/Jon − 1) Jr/(Jon − Jr), which is positive.

The verdict on the cell changes too. At the applied 50 V/ns, the hole density entering the body is 336 A/cm², and the drop without source injection would be 0.765 V. This exceeds Von = 0.6 V, so the parasitic transistor of the model cell turns on at a slope that the attempt had passed as safe.